# Van der Waals potential of an atom above a dielectric film: verification in Python

```python
"""
Atom above a free-standing dielectric film (Hartree atomic units).

Result under test, in the dipole approximation and without retardation:
  U(z) = -(1/pi) int dw alpha(iw) int dk k^2 exp(-2kz) r(k,iw)
  r = D (1 - exp(-2kt)) / (1 - D^2 exp(-2kt)),  D = (eps-1)/(eps+1)
  U -> -C3/z^3 for z << t,  U -> -C4/z^4 for z >> t
  C3 = (1/4pi) int alpha D dw
  C4 = (3t/16pi) int alpha (eps - 1/eps) dw
z: height of the atom, t: film thickness, k: lateral wavevector,
alpha: polarizability of hydrogen, eps: permittivity of the film,
eps(iw) = 1 + wp^2/(w0^2 + w^2), n = -d ln|U| / d ln z.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import eval_genlaguerre, gammaln, j0, roots_laguerre

BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
HARTREE_MEV = const.physical_constants["Hartree energy in eV"][0] * 1e3
LIGHT = 1.0 / const.fine_structure

# Quadrature in x = 2kz on (0, infinity), for integrands with exp(-x)
_v = np.linspace(-3.0, 4.5, 151)
X = np.exp(_v - np.exp(-_v))
WX = (_v[1] - _v[0]) * X * (1 + np.exp(-_v))
_s, _ws = np.polynomial.legendre.leggauss(120)


def frequency_grid(scale):
    """Nodes and weights on (0, infinity)."""
    return scale * (1 + _s) / (1 - _s), _ws * 2 * scale / (1 - _s) ** 2


W, WW = frequency_grid(0.5)


def hydrogen_transitions(size):
    """Gaps and oscillator strengths of 1s -> p pseudostates."""
    x, weight = roots_laguerre(60)
    r, weight = x / 2, weight / 2
    values, slopes = [], []
    for n in range(size):
        norm = np.sqrt(32 * np.exp(gammaln(n + 1) - gammaln(n + 5)))
        lag = eval_genlaguerre(n, 4, x)
        low = eval_genlaguerre(n - 1, 5, x) if n > 0 else 0 * x
        values.append(norm * r**2 * lag)
        slopes.append(norm * ((2 * r - r**2) * lag - 2 * r**2 * low))
    values, slopes = np.array(values), np.array(slopes)
    ham = 0.5 * (slopes * weight) @ slopes.T
    ham += (values * weight * (1 / r**2 - 1 / r)) @ values.T
    energy, vec = np.linalg.eigh(ham)
    dipole = vec.T @ (values @ (weight * r * 2 * r))
    gap = energy + 0.5
    return gap, (2 / 3) * gap * dipole**2


GAP, OSC = hydrogen_transitions(20)


def alpha(w, gap=GAP, osc=OSC):
    w = np.asarray(w, dtype=float)
    return np.sum(osc / (gap**2 + w[..., None] ** 2), axis=-1)


EPS0, W0, T = 3.0, 0.5, 20.0
W0SQ = W0**2
WPSQ = (EPS0 - 1) * W0SQ


def eps_film(w):
    return 1 + WPSQ / (W0SQ + w**2)


def reflection(k, t, eps):
    d = (eps - 1) / (eps + 1)
    return d * -np.expm1(-2 * k * t) / (1 - d**2 * np.exp(-2 * k * t))


def potential_frequency(z, t):
    """U and 3 + <d ln r / d ln k> from the double integral."""
    k = X / (2 * z)
    eps = eps_film(W)[:, None]
    d2 = ((eps - 1) / (eps + 1)) ** 2
    part = (WW * alpha(W))[:, None] * WX / (2 * z) * k**2
    part = part * np.exp(-X) * reflection(k, t, eps)
    y = 2 * k * t
    slope = y * np.exp(-y) / -np.expm1(-y)
    slope = slope * (1 - d2) / (1 - d2 * np.exp(-y))
    return -part.sum() / np.pi, 3 + (part * slope).sum() / part.sum()


def potential_modes(z, t, w0sq=W0SQ, wpsq=WPSQ):
    """U and n from the explicit sum over atom and surface-mode quanta."""
    k = X / (2 * z)
    half = wpsq / 2
    total = np.zeros_like(k)
    for factor in (-np.expm1(-k * t), 1 + np.exp(-k * t)):
        mode = np.sqrt(w0sq + half * factor)[:, None]
        total += np.sum(OSC / (GAP * mode * (GAP + mode)), axis=1)
    part = WX / (2 * z) * k**2 * np.exp(-X) * total
    part = part * -np.expm1(-2 * k * t) * half / 4
    return -part.sum(), (X * part).sum() / part.sum()


def potential_retarded(z, t, eps_function=eps_film, c=LIGHT):
    """U with the finite speed of light c."""
    w, ww = frequency_grid(min(0.5, c / (2 * z)))
    q0 = (w / c)[:, None]
    shift = X / (2 * z)
    kappa = q0 + shift
    ksq = shift * (shift + 2 * q0)
    eps = eps_function(w)[:, None]
    inside = np.sqrt(kappa**2 + (eps - 1) * q0**2)
    rp = (eps * kappa - inside) / (eps * kappa + inside)
    rs = (kappa - inside) / (kappa + inside)
    loss = np.exp(-2 * inside * t)
    gain = -np.expm1(-2 * inside * t)
    rp = rp * gain / (1 - rp**2 * loss)
    rs = rs * gain / (1 - rs**2 * loss)
    trace = (2 * ksq + q0**2) * rp - q0**2 * rs
    trace = trace * np.exp(-2 * kappa * z) * WX / (2 * z)
    return -np.sum(ww * alpha(w) * trace.sum(axis=1)) / (2 * np.pi)


def log_slope(function, z, h=1e-3):
    up, down = function(z * np.exp(h)), function(z * np.exp(-h))
    return -np.log(up / down) / (2 * h)


def midpoint(eps0):
    """z/t at which n = 3.5, for static permittivity eps0 at fixed w0."""
    def excess(logz):
        wpsq = (eps0 - 1) * W0SQ
        return potential_modes(np.exp(logz), 1.0, W0SQ, wpsq)[1] - 3.5
    return np.exp(brentq(excess, np.log(0.1), np.log(1e4)))


# Hydrogen: exact static polarizability, sum rule, ideal-metal C3 = <z^2>/4
assert abs(alpha(0.0) - 4.5) < 1e-8
assert abs(OSC.sum() - 1) < 1e-8
c3_metal = np.sum(WW * alpha(W)) / (4 * np.pi)
assert abs(c3_metal - 0.25) < 1e-6

eps_w = eps_film(W)
delta_w = (eps_w - 1) / (eps_w + 1)
C3 = np.sum(WW * alpha(W) * delta_w) / (4 * np.pi)
thin = WW * alpha(W) * (eps_w - 1 / eps_w)
C4 = 3 * T / (16 * np.pi) * thin.sum()
mean_scale = np.sum(thin * (eps_w + 1 / eps_w)) / thin.sum()
gap_big, osc_big = hydrogen_transitions(30)
c3_big = np.sum(WW * alpha(W, gap_big, osc_big) * delta_w) / (4 * np.pi)
assert abs(c3_big / C3 - 1) < 1e-5

# Prefactor of the energy: exact zero-point shift of two weakly coupled
# oscillators against the frequency integral (error of relative order g^2)
a, b, g = 0.4, 0.7, 1e-3
normal = np.sqrt(np.linalg.eigvalsh([[a**2, g], [g, b**2]]))
shift_exact = (normal.sum() - a - b) / 2
product = g**2 / ((a**2 + W**2) * (b**2 + W**2))
shift_integral = -np.sum(WW * product) / (2 * np.pi)
assert abs(shift_integral / shift_exact - 1) < 1e-3

# Reflection: propagate (phi, eps phi') through the film
for k, t, eps in [(0.3, 1.0, 3.0), (1.2, 0.7, 8.0), (0.05, 2.0, 1.5)]:
    step = expm(np.array([[0, 1 / eps], [eps * k**2, 0]]) * t)
    phi, flux = step @ np.array([1.0, k])
    r_solved = -(phi - flux / k) / (phi + flux / k)
    assert abs(r_solved - reflection(k, t, eps)) < 1e-11


# Trace of the reflected dipole field by differences of the potential
def reflected_potential(rho, height_sum, z=0.8):
    k = X / (2 * z)
    r = reflection(k, 1.0, 3.0)
    return -np.sum(WX / (2 * z) * j0(k * rho) * np.exp(-k * height_sum) * r)


h = 1e-3
center = reflected_potential(0.0, 1.6)
g_zz = -(reflected_potential(0.0, 1.6 + 2 * h) - 2 * center
         + reflected_potential(0.0, 1.6 - 2 * h)) / (4 * h**2)
g_xx = 2 * (reflected_potential(2 * h, 1.6) - center) / (4 * h**2)
k = X / 1.6
trace_formula = 2 * np.sum(WX / 1.6 * k**2 * np.exp(-X)
                           * reflection(k, 1.0, 3.0))
assert abs((g_zz + 2 * g_xx) / trace_formula - 1) < 1e-4

# Double integral against mode sum; exponent by three roads; bounds
ratios = np.geomspace(0.1, 300, 40)
exponents = []
for ratio in ratios:
    u_int, n_int = potential_frequency(ratio * T, T)
    u_sum, n_sum = potential_modes(ratio * T, T)
    n_dif = log_slope(lambda z: potential_frequency(z, T)[0], ratio * T)
    assert abs(u_int / u_sum - 1) < 1e-7
    assert abs(n_int - n_sum) < 1e-6 and abs(n_dif - n_sum) < 1e-4
    assert 3 < n_sum < 4
    z = ratio * T
    assert abs(u_sum) < min(C3 / z**3, C4 / z**4)
    exponents.append(n_sum)
assert np.all(np.diff(exponents) > 0)

# Both limits and the first correction at large distance
near = -potential_modes(0.01 * T, T)[0] * (0.01 * T) ** 3 / C3
far = -potential_modes(1e4 * T, T)[0] * (1e4 * T) ** 4 / C4
assert abs(near - 1) < 1e-5
assert abs(far - 1) < 1e-3
assert abs((1 - far) * 1e4 / mean_scale - 1) < 1e-2
assert C4 > 3 * C3 * T

# Dilute film, dependence on permittivity at fixed w0, undamped metallic film
roots = np.roots([6, -1, -1, -1])
s_root = roots[np.abs(roots.imag) < 1e-9].real[0]
dilute = s_root / (1 - s_root)
assert abs(midpoint(1.0001) / dilute - 1) < 1e-3
eps_list = [3.0, 10.0, 50.0]
mid_list = [midpoint(e) for e in eps_list]
assert dilute < mid_list[0] < mid_list[1] < mid_list[2]
n_metal = potential_modes(1e6, 1.0, 0.0, WPSQ)[1]
assert abs(n_metal - 3.5) < 5e-3

# Retarded energy: c -> infinity, ideal-metal half-space, far film law
slow = potential_retarded(T, T, c=1e8)
assert abs(slow / potential_modes(T, T)[0] - 1) < 1e-5
far_z = 1e6
mirror = potential_retarded(far_z, 1e9, lambda w: 1e10 + 0 * w)
casimir_polder = -3 * LIGHT * 4.5 / (8 * np.pi * far_z**4)
assert abs(mirror / casimir_polder - 1) < 1e-3
n_far_retarded = log_slope(lambda z: potential_retarded(z, T), far_z)
assert abs(n_far_retarded - 5) < 1e-2

z_mid = mid_list[0] * T
u_mid = potential_modes(z_mid, T)[0]
z_cross = C4 / C3
print(f"film: eps(0) = {EPS0:.1f}, w0 = {W0:.2f} hartree")
print(f"film: wp^2 = {WPSQ:.3f} hartree^2")
print(f"film thickness t = {T:.1f} bohr = {T * BOHR_NM:.3f} nm")
print(f"static Delta = {(EPS0 - 1) / (EPS0 + 1):.3f}")
print(f"hydrogen alpha(0) = {alpha(0.0):.4f} bohr^3")
print(f"hydrogen lowest gap = {GAP[0]:.4f} hartree")
print(f"C3, ideal metal = {c3_metal:.5f} hartree bohr^3")
print(f"C3, this dielectric = {C3:.5f} hartree bohr^3")
print(f"C4, this film = {C4:.4f} hartree bohr^4")
print(f"3 C3 t = {3 * C3 * T:.4f} hartree bohr^4")
print(f"C4/(3 C3 t) = {C4 / (3 * C3 * T):.4f}")
print(f"weighted mean of eps + 1/eps = {mean_scale:.4f}")
print(f"asymptotes meet at z = {z_cross:.2f} bohr"
      f" = {z_cross * BOHR_NM:.3f} nm")
print(f"asymptotes meet at z/t = {z_cross / T:.3f}")
print(f"n = 3.5 at z = {z_mid:.2f} bohr = {z_mid * BOHR_NM:.3f} nm")
print(f"U there = {u_mid:.4e} hartree = {u_mid * HARTREE_MEV:.4f} meV")
print("nonretarded: z/t, z^3|U|/C3, z^4|U|/C4, n")
for ratio in [0.1, 0.3, 1, 2, 3, 5, 10, 30, 100]:
    z = ratio * T
    u, n = potential_modes(z, T)
    print(f"  {ratio:6.1f} {-u * z**3 / C3:.4f}"
          f" {-u * z**4 / C4:.4f} {n:.4f}")
print(f"dilute film: s = {s_root:.4f}, n = 3.5 at z/t = {dilute:.3f}")
for e, m in zip(eps_list, mid_list):
    print(f"eps(0) = {e:.0f}, same resonance: n = 3.5 at z/t = {m:.3f}")
print(f"undamped metal film (w0 = 0), nonretarded, z/t = 1e6: n = {n_metal:.4f}")
print(f"speed of light c = {LIGHT:.3f} atomic units")
print(f"c/(lowest gap) = {LIGHT / GAP[0]:.1f} bohr")
print("z (bohr), U nonret. (hartree), U ret./U nonret., n nonret., n ret.")
for z in [10.0, 20.0, 40.0, 60.0, 100.0, 200.0]:
    u, n = potential_modes(z, T)
    u_ret = potential_retarded(z, T)
    n_ret = log_slope(lambda d: potential_retarded(d, T), z)
    assert 0 < u_ret / u < 1
    print(f"  {z:5.0f} {u:.4e} {u_ret / u:.4f} {n:.4f} {n_ret:.4f}")
print(f"retarded film, z = 1e6 bohr: n = {n_far_retarded:.4f}")
print("checks complete")
```

It prints:

```
film: eps(0) = 3.0, w0 = 0.50 hartree
film: wp^2 = 0.500 hartree^2
film thickness t = 20.0 bohr = 1.058 nm
static Delta = 0.500
hydrogen alpha(0) = 4.5000 bohr^3
hydrogen lowest gap = 0.3750 hartree
C3, ideal metal = 0.25000 hartree bohr^3
C3, this dielectric = 0.07528 hartree bohr^3
C4, this film = 5.5155 hartree bohr^4
3 C3 t = 4.5168 hartree bohr^4
C4/(3 C3 t) = 1.2211
weighted mean of eps + 1/eps = 2.9187
asymptotes meet at z = 73.27 bohr = 3.877 nm
asymptotes meet at z/t = 3.663
n = 3.5 at z = 61.93 bohr = 3.277 nm
U there = -1.9277e-07 hartree = -0.0052 meV
nonretarded: z/t, z^3|U|/C3, z^4|U|/C4, n
     0.1 0.9994 0.0273 3.0017
     0.3 0.9895 0.0810 3.0245
     1.0 0.8912 0.2433 3.1864
     2.0 0.7361 0.4019 3.3726
     3.0 0.6178 0.5060 3.4910
     5.0 0.4638 0.6330 3.6287
    10.0 0.2842 0.7758 3.7760
    30.0 0.1113 0.9118 3.9122
   100.0 0.0356 0.9717 3.9718
dilute film: s = 0.7198, n = 3.5 at z/t = 2.569
eps(0) = 3, same resonance: n = 3.5 at z/t = 3.096
eps(0) = 10, same resonance: n = 3.5 at z/t = 5.926
eps(0) = 50, same resonance: n = 3.5 at z/t = 24.420
undamped metal film (w0 = 0), nonretarded, z/t = 1e6: n = 3.4994
speed of light c = 137.036 atomic units
c/(lowest gap) = 365.4 bohr
z (bohr), U nonret. (hartree), U ret./U nonret., n nonret., n ret.
     10 -7.2889e-05 0.9979 3.0661 3.0695
     20 -8.3864e-06 0.9939 3.1864 3.1954
     40 -8.6584e-07 0.9836 3.3726 3.3959
     60 -2.1533e-07 0.9713 3.4910 3.5309
    100 -3.4913e-08 0.9437 3.6287 3.7052
    200 -2.6742e-09 0.8692 3.7760 3.9477
retarded film, z = 1e6 bohr: n = 4.9999
checks complete
```
